# Baum-Welch Fit of a Two-Level Telegraph Signal in Gaussian Noise: test program

```python
"""
Baum-Welch fit of a two-level telegraph signal in white Gaussian noise.

Result under test: scaled forward-backward recursions give the exact
likelihood and posterior weights of a two-state hidden Markov chain, and the
update built from these weights never lowers the likelihood.

Symbols: state 0 = trap empty, state 1 = trap filled.
par = (a, b, mu0, mu1, sigma): a = P(0->1), b = P(1->0) per sample,
mu0 and mu1 = signal levels (mV), sigma = noise width (mV).
tau_c = mean empty time (ms), tau_e = mean filled time (ms).
The initial state has fixed probabilities 1/2, 1/2.
"""
import itertools
import math
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.linalg import expm
from scipy.optimize import minimize
from scipy.special import expit, logit, logsumexp
from scipy.stats import chi2

DT = 1.0            # sampling interval, ms
N = 4000            # number of samples


def transition_matrix(par):
    a, b = par[:2]
    return np.array([[1 - a, a], [b, 1 - b]])


def log_densities(y, par):
    levels = np.array(par[2:4])
    sigma = par[4]
    return (-0.5 * ((y[:, None] - levels) / sigma) ** 2
            - math.log(sigma * math.sqrt(2 * math.pi)))


def forward(y, par):
    """Normalized filter weights, scale factors, reduced densities, ln L."""
    a, b = par[:2]
    logd = log_densities(y, par)
    top = logd.max(axis=1)
    dens = np.exp(logd - top[:, None])
    p0, p1 = 0.5, 0.5
    alpha, scale = [], []
    for d0, d1 in dens.tolist():
        w0 = p0 * d0
        w1 = p1 * d1
        c = w0 + w1
        w0 /= c
        w1 /= c
        alpha.append((w0, w1))
        scale.append(c)
        p0 = w0 * (1 - a) + w1 * b
        p1 = w0 * a + w1 * (1 - b)
    scale = np.array(scale)
    loglik = float(np.log(scale).sum() + top.sum())
    return np.array(alpha), scale, dens, loglik


def posterior(y, par):
    """State weights gamma[t,i], pair weights xi[t,i,j], and ln L."""
    a, b = par[:2]
    alpha, scale, dens, loglik = forward(y, par)
    reduced = (dens / scale[:, None]).tolist()
    b0, b1 = 1.0, 1.0
    beta = [(b0, b1)]
    for g0, g1 in reduced[:0:-1]:
        g0 *= b0
        g1 *= b1
        b0 = (1 - a) * g0 + a * g1
        b1 = b * g0 + (1 - b) * g1
        beta.append((b0, b1))
    beta = np.array(beta[::-1])
    gamma = alpha * beta
    ahead = dens[1:] * beta[1:] / scale[1:, None]
    xi = alpha[:-1, :, None] * transition_matrix(par) * ahead[:, None, :]
    return gamma, xi, loglik


def update(y, gamma, pair_counts):
    a = pair_counts[0, 1] / pair_counts[0].sum()
    b = pair_counts[1, 0] / pair_counts[1].sum()
    levels = gamma.T @ y / gamma.sum(axis=0)
    variance = (gamma * (y[:, None] - levels) ** 2).sum() / len(y)
    return (float(a), float(b), float(levels[0]), float(levels[1]),
            math.sqrt(variance))


def em_step(y, par):
    gamma, xi, loglik = posterior(y, par)
    return update(y, gamma, xi.sum(axis=0)), loglik


def fit(y, start, tol):
    par, trace = start, []
    for _ in range(1000):
        new, loglik = em_step(y, par)
        trace.append(loglik)
        if len(trace) > 1:
            gain = trace[-1] - trace[-2]
            assert gain > -1e-7, "likelihood fell by more than rounding"
            if gain < tol:
                return par, np.array(trace)
        par = new
    raise RuntimeError("iteration did not converge")


def switching_probabilities(tau_c, tau_e):
    k = 1 / tau_c + 1 / tau_e
    moved = -math.expm1(-k * DT)
    return moved / (k * tau_c), moved / (k * tau_e)


def mean_times(a, b):
    k = -math.log(1 - a - b) / DT
    return (a + b) / (a * k), (a + b) / (b * k)


# ---------- short record: every hidden path is summed explicitly ----------
short = np.array([0.3, -1.1, 4.2, 3.5, 2.2, -0.4, 0.9, 5.1, 3.0])
old = (0.2, 0.3, 0.0, 3.0, 2.0)
paths = np.array(list(itertools.product([0, 1], repeat=len(short))))


def path_log_joint(y, par):
    logd = log_densities(y, par)
    log_a = np.log(transition_matrix(par))
    return (math.log(0.5) + log_a[paths[:, :-1], paths[:, 1:]].sum(axis=1)
            + logd[np.arange(len(y)), paths].sum(axis=1))


joint_old = path_log_joint(short, old)
log_post_old = joint_old - logsumexp(joint_old)
weight = np.exp(log_post_old)
gamma_s, xi_s, loglik_s = posterior(short, old)
assert abs(loglik_s - logsumexp(joint_old)) < 1e-11
assert np.allclose(gamma_s[:, 1], weight @ paths, atol=1e-12)
for i in (0, 1):
    for j in (0, 1):
        hits = (paths[:, :-1] == i) & (paths[:, 1:] == j)
        assert np.allclose(xi_s[:, i, j], weight @ hits, atol=1e-12)

new_s, _ = em_step(short, old)
joint_new = path_log_joint(short, new_s)
log_post_new = joint_new - logsumexp(joint_new)
q_gain = float(weight @ (joint_new - joint_old))
kl = float(weight @ (log_post_old - log_post_new))
short_gain = forward(short, new_s)[3] - loglik_s
assert q_gain > 0 and kl > 0
assert abs(short_gain - q_gain - kl) < 1e-10


def unpack(x):
    return (expit(x[0]), expit(x[1]), x[2], x[3], math.exp(x[4]))


x_old = np.array([logit(old[0]), logit(old[1]), old[2], old[3],
                  math.log(old[4])])
best = minimize(lambda x: -weight @ path_log_joint(short, unpack(x)), x_old,
                method="BFGS")
assert np.allclose(unpack(best.x), new_s, atol=5e-4)

# the gradients of Q and of ln L agree at the old parameters
for axis in np.eye(5) * 1e-4:
    up, down = unpack(x_old + axis), unpack(x_old - axis)
    slope_q = weight @ (path_log_joint(short, up)
                        - path_log_joint(short, down)) / 2e-4
    slope_l = (forward(short, up)[3] - forward(short, down)[3]) / 2e-4
    assert abs(slope_q - slope_l) < 1e-5

# an outlier whose plain densities vanish in both states
spiked = short.copy()
spiked[4] = 150.0
assert np.all(np.exp(log_densities(spiked, old)[4]) == 0.0)
assert abs(forward(spiked, old)[3]
           - logsumexp(path_log_joint(spiked, old))) < 1e-8

# ---------- transistor example and simulated record ----------
width_nm, length_nm, oxide_nm, eps_ox, temp = 50.0, 50.0, 2.0, 3.9, 300.0
cap = (eps_ox * constants.epsilon_0 * width_nm * length_nm * 1e-9 / oxide_nm)
step = 1e3 * constants.e / cap              # mV
kt = constants.k * temp / constants.e       # eV
true_tc, true_te, noise = 20.0, 8.0, 2.0

generator = np.array([[-1 / true_tc, 1 / true_tc],
                      [1 / true_te, -1 / true_te]])
propagator = expm(generator * DT)
assert np.allclose([propagator[0, 1], propagator[1, 0]],
                   switching_probabilities(true_tc, true_te), atol=1e-13)
assert np.allclose(mean_times(propagator[0, 1], propagator[1, 0]),
                   (true_tc, true_te), rtol=1e-10)

rng = np.random.default_rng(2024)
clock = DT * np.arange(1, N + 1)


def telegraph(tau_c, tau_e):
    """State at the sampling instants and its average over each interval."""
    dwell = np.column_stack([rng.exponential(tau_c, 700),
                             rng.exponential(tau_e, 700)]).ravel()
    edges = np.cumsum(dwell)
    assert edges[-1] > clock[-1]
    state = np.searchsorted(edges, clock, side="right") % 2
    filled_time = np.cumsum(dwell * (np.arange(len(dwell)) % 2))
    grid = np.concatenate([[0.0], clock])
    integral = np.interp(grid, np.concatenate([[0.0], edges]),
                         np.concatenate([[0.0], filled_time]))
    return state, np.diff(integral) / DT


state, averaged = telegraph(true_tc, true_te)
white = noise * rng.standard_normal(N)
signal = step * state + white


def rough_start(y):
    m, s = float(y.mean()), float(y.std())
    return (0.2, 0.2, m - s, m + s, s)


par, trace = fit(signal, rough_start(signal), 1e-8)
low, high = np.percentile(signal, [10, 90])
other, other_trace = fit(signal, (0.02, 0.05, float(low), float(high),
                                  0.5 * float(signal.std())), 1e-8)
assert abs(trace[-1] - other_trace[-1]) < 1e-4
tau_c, tau_e = mean_times(*par[:2])

# unscaled recursion with an unlimited exponent range
mp.mp.dps = 30
a, b = par[:2]
f0, f1 = mp.mpf("0.5"), mp.mpf("0.5")
for t, (l0, l1) in enumerate(log_densities(signal, par).tolist()):
    if t:
        f0, f1 = f0 * (1 - a) + f1 * b, f0 * a + f1 * (1 - b)
    f0, f1 = f0 * mp.exp(l0), f1 * mp.exp(l1)
assert abs(float(mp.log(f0 + f1)) - trace[-1]) < 1e-6


def unscaled_failure(density_factor):
    """Sample at which the plain double-precision recursion breaks down."""
    p0, p1 = 0.5, 0.5
    dens = density_factor * np.exp(log_densities(signal, par))
    for t, (d0, d1) in enumerate(dens.tolist(), start=1):
        w0, w1 = p0 * d0, p1 * d1
        if w0 + w1 == 0.0 or math.isinf(w0 + w1):
            return t, w0 + w1
        p0, p1 = w0 * (1 - a) + w1 * b, w0 * a + w1 * (1 - b)
    return None, None


fail_mv, value_mv = unscaled_failure(1.0)
fail_v, value_v = unscaled_failure(1e3)
assert value_mv == 0.0 and math.isinf(value_v)
per_sample = trace[-1] / N
assert abs(fail_mv * abs(per_sample) / 744.4 - 1) < 0.2

# hard state assignment moves the parameters away from the maximum, so ln L
# falls here; from other starting points this wrong update can also raise ln L,
# so a rising likelihood does not certify an update
gamma, _, _ = posterior(signal, par)
decoded = (gamma[:, 1] > 0.5).astype(int)
hard_counts = np.zeros((2, 2))
np.add.at(hard_counts, (decoded[:-1], decoded[1:]), 1)
hard = update(signal, np.eye(2)[decoded], hard_counts)
hard_change = forward(signal, hard)[3] - trace[-1]
assert hard_change < -1e-3

# equal levels and equal switching probabilities are a fixed point
flat = (0.1, 0.1, float(signal.mean()), float(signal.mean()),
        float(signal.std()))
flat_next, flat_loglik = em_step(signal, flat)
assert np.allclose(flat_next, flat, atol=1e-9)
assert trace[-1] - flat_loglik > 10


# ---------- stationarity and error bars ----------
def loglik_theta(y, theta):
    ab = switching_probabilities(math.exp(theta[3]), math.exp(theta[4]))
    return forward(y, (*ab, theta[0], theta[1], math.exp(theta[2])))[3]


H = 1e-3
axes = H * np.eye(5)


def score(y, theta):
    return np.array([(loglik_theta(y, theta + e) - loglik_theta(y, theta - e))
                     / (2 * H) for e in axes])


theta = np.array([par[2], par[3], math.log(par[4]),
                  math.log(tau_c), math.log(tau_e)])
hessian = np.array([(score(signal, theta + e) - score(signal, theta - e))
                    / (2 * H) for e in axes])
information = -(hessian + hessian.T) / 2
assert np.all(np.linalg.eigvalsh(information) > 0)
cov = np.linalg.inv(information)
err = np.sqrt(np.diag(cov))
assert np.all(np.abs(score(signal, theta)) * err < 1e-2)
theta_true = np.array([0.0, step, math.log(noise),
                       math.log(true_tc), math.log(true_te)])
assert np.all(np.abs(theta - theta_true) < 4 * err)

# ---------- thresholding, for comparison ----------
above = signal > 0.5 * (par[2] + par[3])
rises = np.sum(above[1:] & ~above[:-1])
falls = np.sum(~above[1:] & above[:-1])
threshold_te = above.sum() * DT / rises
threshold_tc = (~above).sum() * DT / falls
assert threshold_tc < true_tc / 2 and threshold_te < true_te / 2
wrong_threshold = np.mean(above != state)
wrong_decoded = np.mean(decoded != state)
assert wrong_decoded < wrong_threshold


# ---------- effects left out of the model ----------
def whiteness(y, par):
    """N times the summed squared correlations of prediction errors."""
    alpha = forward(y, par)[0]
    p = np.concatenate([[0.5], (alpha[:-1] @ transition_matrix(par))[:, 1]])
    gap = par[3] - par[2]
    e = (y - par[2] - gap * p) / np.sqrt(par[4] ** 2 + gap ** 2 * p * (1 - p))
    e = e - e.mean()
    r = np.array([e[k:] @ e[:-k] for k in range(1, 11)]) / (e @ e)
    return float(len(y) * np.sum(r ** 2))


limit = float(chi2.ppf(0.999, 10))
white_clean = whiteness(signal, par)
assert white_clean < limit

smeared = step * averaged + white
par_avg, _ = fit(smeared, rough_start(smeared), 1e-6)
tc_avg, te_avg = mean_times(*par_avg[:2])
white_avg = whiteness(smeared, par_avg)

second_step, second_tau = 2.0, 60.0
second_state, _ = telegraph(second_tau, second_tau)
crowded = signal + second_step * second_state
par_two, _ = fit(crowded, rough_start(crowded), 1e-6)
tc_two, te_two = mean_times(*par_two[:2])
white_two = whiteness(crowded, par_two)
assert white_two > limit

depth_nm, barrier = 0.5, 0.6
step_deep = step * (1 - depth_nm / oxide_nm)
warming = math.exp(barrier / kt * (temp / (temp + 1) - 1)) - 1
level = kt * math.log(tau_c / tau_e)
level_err = kt * math.sqrt(cov[3, 3] + cov[4, 4] - 2 * cov[3, 4])

# error bars against the scatter of scores over fresh records
scores = []
for _ in range(40):
    s, _ = telegraph(true_tc, true_te)
    scores.append(score(step * s + noise * rng.standard_normal(N),
                        theta_true))
scores = np.array(scores)
err_rep = np.sqrt(np.diag(np.linalg.inv(scores.T @ scores / len(scores))))
assert np.all((err_rep / err > 0.5) & (err_rep / err < 2.0))

# ---------- printed results ----------
print(f"gate width, length, oxide: {width_nm:.0f}, {length_nm:.0f}, "
      f"{oxide_nm:.0f} nm; eps_r {eps_ox}; T {temp:.0f} K")
print(f"charge-sheet step: {step:.3f} mV; noise width: {noise:.1f} mV")
print(f"step / noise width: {step / noise:.3f}")
print(f"true tau_c, tau_e: {true_tc:.1f}, {true_te:.1f} ms")
print(f"samples: {N}; interval: {DT:.1f} ms")
print(f"true switches seen in samples: {np.sum(np.diff(state) != 0)}")
print(f"true a, b per sample: {propagator[0, 1]:.5f}, {propagator[1, 0]:.5f}")
print(f"short record: ln L before update {loglik_s:.6f} (mV units)")
print(f"short record: gain {short_gain:.6f} = Q part {q_gain:.6f} "
      f"+ KL part {kl:.6f}")
print("start a, b, mu0, mu1, sigma: "
      + ", ".join(f"{v:.3f}" for v in rough_start(signal)) + " (levels in mV)")
for n in (0, 1, 2, 5, 10, 20, 50):
    if n < len(trace) - 1:
        print(f"ln L after {n} updates: {trace[n]:.4f}")
print(f"ln L after {len(trace) - 1} updates (end): {trace[-1]:.4f}")
print(f"smallest gain in any update: {np.diff(trace).min():.2e}")
print(f"second start: {len(other_trace) - 1} updates, "
      f"ln L {other_trace[-1]:.4f}")
print(f"ln L per sample: {per_sample:.4f} (mV units)")
print(f"unscaled recursion in mV: underflow at sample {fail_mv}")
print(f"unscaled recursion in V: overflow at sample {fail_v}")
print(f"hard-assignment update at the maximum: ln L changes {hard_change:.3f}")
print(f"equal-level fixed point: ln L {flat_loglik:.3f}, "
      f"below maximum by {trace[-1] - flat_loglik:.3f}")
print(f"fitted a, b per sample: {par[0]:.5f}, {par[1]:.5f}")
print(f"fitted mu0: {par[2]:.3f} +- {err[0]:.3f} mV")
print(f"fitted mu1: {par[3]:.3f} +- {err[1]:.3f} mV")
print(f"fitted step: {par[3] - par[2]:.3f} +- "
      f"{math.sqrt(cov[0, 0] + cov[1, 1] - 2 * cov[0, 1]):.3f} mV")
print(f"fitted sigma: {par[4]:.3f} +- {par[4] * err[2]:.3f} mV")
print(f"fitted tau_c: {tau_c:.2f} +- {tau_c * err[3]:.2f} ms")
print(f"fitted tau_e: {tau_e:.2f} +- {tau_e * err[4]:.2f} ms")
print(f"shortcut DT/a, DT/b: {DT / par[0]:.2f}, {DT / par[1]:.2f} ms")
print("error-bar ratio, 40 fresh records / Hessian: "
      f"{(err_rep / err).min():.2f} to {(err_rep / err).max():.2f}")
print(f"midpoint threshold tau_c, tau_e: {threshold_tc:.2f}, "
      f"{threshold_te:.2f} ms")
print(f"wrong states: threshold {100 * wrong_threshold:.1f} %, "
      f"posterior {100 * wrong_decoded:.1f} %")
print(f"trap level minus Fermi level (g=1): {level:.4f} +- "
      f"{level_err:.4f} eV")
print(f"true-time value of that level: "
      f"{kt * math.log(true_tc / true_te):.4f} eV")
print(f"size of level shift if g=2: {kt * math.log(2):.4f} eV")
print(f"whiteness statistic, model data: {white_clean:.1f} "
      f"(99.9 % limit {limit:.1f})")
print(f"window averaging: tau_c {tc_avg:.2f}, tau_e {te_avg:.2f} ms")
print(f"window averaging: step {par_avg[3] - par_avg[2]:.3f}, "
      f"sigma {par_avg[4]:.3f} mV; whiteness {white_avg:.1f}")
print(f"second trap added: step {second_step:.1f} mV, "
      f"both times {second_tau:.0f} ms")
print(f"second trap: fitted tau_c {tc_two:.2f}, tau_e {te_two:.2f} ms")
print(f"second trap: step {par_two[3] - par_two[2]:.3f}, "
      f"sigma {par_two[4]:.3f} mV; whiteness {white_two:.1f}")
print(f"step for trap {depth_nm:.1f} nm inside oxide: {step_deep:.3f} mV")
print(f"time change for +1 K at {barrier:.1f} eV barrier: "
      f"{100 * warming:.2f} %")
print("checks complete")
```

Running it gives:

```
gate width, length, oxide: 50, 50, 2 nm; eps_r 3.9; T 300 K
charge-sheet step: 3.712 mV; noise width: 2.0 mV
step / noise width: 1.856
true tau_c, tau_e: 20.0, 8.0 ms
samples: 4000; interval: 1.0 ms
true switches seen in samples: 289
true a, b per sample: 0.04587, 0.11467
short record: ln L before update -20.013903 (mV units)
short record: gain 1.151128 = Q part 1.031144 + KL part 0.119983
start a, b, mu0, mu1, sigma: 0.200, 0.200, -1.481, 3.795, 2.638 (levels in mV)
ln L after 0 updates: -9725.5905
ln L after 1 updates: -9150.3582
ln L after 2 updates: -9088.6545
ln L after 5 updates: -9035.7818
ln L after 10 updates: -9031.9360
ln L after 20 updates: -9031.8833
ln L after 29 updates (end): -9031.8833
smallest gain in any update: 6.02e-09
second start: 30 updates, ln L -9031.8833
ln L per sample: -2.2580 (mV units)
unscaled recursion in mV: underflow at sample 320
unscaled recursion in V: overflow at sample 155
hard-assignment update at the maximum: ln L changes -6.849
equal-level fixed point: ln L -9555.215, below maximum by 523.332
fitted a, b per sample: 0.04880, 0.11360
fitted mu0: 0.033 +- 0.045 mV
fitted mu1: 3.787 +- 0.074 mV
fitted step: 3.754 +- 0.080 mV
fitted sigma: 2.000 +- 0.027 mV
fitted tau_c: 18.78 +- 2.20 ms
fitted tau_e: 8.07 +- 0.91 ms
shortcut DT/a, DT/b: 20.49, 8.80 ms
error-bar ratio, 40 fresh records / Hessian: 0.92 to 1.20
midpoint threshold tau_c, tau_e: 4.11, 2.40 ms
wrong states: threshold 16.3 %, posterior 5.2 %
trap level minus Fermi level (g=1): 0.0218 +- 0.0031 eV
true-time value of that level: 0.0237 eV
size of level shift if g=2: 0.0179 eV
whiteness statistic, model data: 7.2 (99.9 % limit 29.6)
window averaging: tau_c 19.23, tau_e 8.44 ms
window averaging: step 3.690, sigma 1.983 mV; whiteness 7.1
second trap added: step 2.0 mV, both times 60 ms
second trap: fitted tau_c 15.91, tau_e 8.69 ms
second trap: step 3.878, sigma 2.151 mV; whiteness 180.9
step for trap 0.5 nm inside oxide: 2.784 mV
time change for +1 K at 0.6 eV barrier: -7.42 %
checks complete
```
